# The Coulson–Fischer Instability Condition for Minimal-Basis H2: a program that tests the result

```python
# Result under test: for H2 with one function per atom, the closed-shell (RHF)
# determinant becomes unstable to spin separation when
#     e_u - e_g = J + K.
# g, u : bonding and antibonding orbitals; e_g, e_u : their RHF energies
# J = (gg|uu), K = (gu|gu), Jgg = (gg|gg), Juu = (uu|uu)
# f = e_u - e_g - J - K : stability measure, negative means unstable
# B = Jgg + Juu - 2J + 4K : quartic coefficient; x = sin^2(mixing angle)
# Lengths in bohr and energies in hartree unless a label says otherwise.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf, fci

BOHR_IN_ANGSTROM = physical_constants['Bohr radius'][0] * 1e10
HARTREE_IN_EV = physical_constants['Hartree energy in eV'][0]


def molecule(R, basis='sto-3g'):
    return gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]],
                 unit='Bohr', basis=basis, verbose=0)


class MinimalH2:
    """Integrals and derived formulas in the two-function basis."""

    def __init__(self, R):
        mol = molecule(R)
        self.R = R
        self.core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
        self.eri = mol.intor('int2e')
        S = mol.intor('int1e_ovlp')[0, 1]
        self.g = np.array([1.0, 1.0]) / np.sqrt(2 * (1 + S))
        self.u = np.array([1.0, -1.0]) / np.sqrt(2 * (1 - S))
        g, u = self.g, self.u
        self.hg, self.hu = g @ self.core @ g, u @ self.core @ u
        self.Jgg, self.Juu = self.rep(g, g, g, g), self.rep(u, u, u, u)
        self.J, self.K = self.rep(g, g, u, u), self.rep(g, u, g, u)
        self.eg = self.hg + self.Jgg
        self.eu = self.hu + 2 * self.J - self.K
        self.gap = self.eu - self.eg
        self.f = self.gap - self.J - self.K
        self.B = self.Jgg + self.Juu - 2 * self.J + 4 * self.K
        self.q = (self.Jgg + self.Juu - 2 * self.J) / 4
        self.p = (self.hg - self.hu) / 2 + (self.Jgg - self.Juu) / 4
        self.rhf = 2 * self.hg + self.Jgg + 1 / R
        self.x = max(0.0, -self.f / self.B)
        self.uhf = self.rhf + 2 * self.f * self.x + self.B * self.x**2
        ci = np.array([[2 * self.hg + self.Jgg, self.K],
                       [self.K, 2 * self.hu + self.Juu]])
        self.fci = np.linalg.eigvalsh(ci)[0] + 1 / R

    def rep(self, a, b, c, d):
        return np.einsum('pqrs,p,q,r,s', self.eri, a, b, c, d)

    def determinant(self, ta, tb, phase_a=1.0, phase_b=1.0):
        """Energy of two opposite-spin orbitals from AO density matrices."""
        a = np.cos(ta) * self.g + phase_a * np.sin(ta) * self.u
        b = np.cos(tb) * self.g + phase_b * np.sin(tb) * self.u
        Da, Db = np.outer(a, np.conj(a)), np.outer(b, np.conj(b))
        coulomb = np.einsum('pqrs,rs->pq', self.eri, Db)
        energy = np.sum((Da + Db) * self.core) + np.sum(Da * coulomb)
        return float(np.real(energy)) + 1 / self.R

    def free_minimum(self):
        """Lowest opposite-spin determinant energy, both angles free."""
        starts = [(0.3, -0.3), (0.6, 0.2), (1.2, -0.4), (1.0, 1.0)]
        runs = [minimize(lambda t: self.determinant(t[0], t[1]), s,
                         method='Nelder-Mead',
                         options=dict(xatol=1e-7, fatol=1e-14, maxiter=600))
                for s in starts]
        return min(r.fun for r in runs)


def run_rhf(R, basis):
    mf = scf.RHF(molecule(R, basis))
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def lowest_spin_eigenvalue(R, basis):
    """Generalization of f to any number of empty orbitals."""
    mf = run_rhf(R, basis)
    occ, virt = mf.mo_coeff[:, 0], mf.mo_coeff[:, 1:]
    Jm, Km = mf.get_jk(mf.mol, np.outer(occ, occ))
    M = np.diag(mf.mo_energy[1:] - mf.mo_energy[0]) - virt.T @ (Jm + Km) @ virt
    return np.linalg.eigvalsh(M)[0]


def run_broken_uhf(R, basis):
    """UHF started from left/right localized orbitals; also returns RHF."""
    ref = run_rhf(R, basis)
    C = ref.mo_coeff
    left, right = (C[:, 0] + C[:, 1]) / 2**0.5, (C[:, 0] - C[:, 1]) / 2**0.5
    mf = scf.UHF(ref.mol)
    mf.conv_tol, mf.max_cycle = 1e-11, 300
    mf.kernel(dm0=np.array([np.outer(left, left), np.outer(right, right)]))
    assert mf.converged
    return mf, ref


# Onset distance, and uniqueness of the crossing on a wide range
R_on = brentq(lambda R: MinimalH2(R).f, 1.4, 4.0, xtol=1e-11)
signs = np.sign([MinimalH2(R).f for R in np.linspace(0.5, 10.0, 96)])
assert signs[0] > 0 and signs[-1] < 0 and np.sum(signs[1:] != signs[:-1]) == 1

near, onset, far = MinimalH2(1.4), MinimalH2(R_on), MinimalH2(4.0)

# Orbital energies and total energy against an independent SCF program
for s in (near, onset, far):
    ref = run_rhf(s.R, 'sto-3g')
    assert np.allclose(ref.mo_energy, [s.eg, s.eu], atol=1e-7)
    assert abs(ref.e_tot - s.rhf) < 1e-8

# Curvatures of the determinant energy in all four orbital directions
step = 1e-3
for s in (near, onset, far):
    base = s.gap - s.J
    cases = [(1, 1, -1, base - s.K), (1, 1, 1, base + 3 * s.K),
             (1j, 1j, 1, base + s.K), (1j, 1j, -1, base + s.K)]
    for pa, pb, sign, predicted in cases:
        plus = s.determinant(step, sign * step, pa, pb)
        minus = s.determinant(-step, -sign * step, pa, pb)
        curvature = (plus + minus - 2 * s.determinant(0, 0)) / step**2
        assert abs(curvature - 4 * predicted) < 2e-5

# Full energy curve along the spin-separating path
for s in (near, far):
    for t in (0.2, 0.7, 1.3):
        x = np.sin(t)**2
        assert abs(s.determinant(t, -t) - s.rhf - 2*s.f*x - s.B*x*x) < 1e-11

# Free minimization on both sides of the onset and far beyond it
for R in (1.4, R_on - 0.02, R_on + 0.02, 4.0):
    s = MinimalH2(R)
    assert s.p < 0 and s.K > s.q > 0
    assert abs(s.free_minimum() - s.uhf) < 1e-10
assert MinimalH2(R_on + 0.02).free_minimum() < MinimalH2(R_on + 0.02).rhf - 1e-6

# Complex orbitals do not go below the real minimum
rng = np.random.default_rng(1)
for _ in range(2000):
    ta, tb, pa, pb = rng.uniform(0, 2 * np.pi, 4)
    trial = far.determinant(ta, tb, np.exp(1j * pa), np.exp(1j * pb))
    assert trial > far.uhf - 1e-10

# Independent UHF and full CI at 4 bohr, including spin contamination
uhf_run, rhf_run = run_broken_uhf(4.0, 'sto-3g')
spin_far = 4 * far.x * (1 - far.x)
assert abs(uhf_run.e_tot - far.uhf) < 1e-8
assert abs(uhf_run.spin_square()[0] - spin_far) < 1e-4
assert abs(fci.FCI(rhf_run).kernel()[0] - far.fci) < 1e-8

# Jump of the second derivative of the energy curve at the onset
d = 1e-3
slope = (MinimalH2(R_on + d).f - MinimalH2(R_on - d).f) / (2 * d)
jump = -2 * slope**2 / onset.B


def one_sided(delta):
    s = MinimalH2(R_on + delta)
    return 2 * (s.free_minimum() - s.rhf) / delta**2


jump_numeric = 2 * one_sided(0.005) - one_sided(0.01)
assert abs(jump_numeric / jump - 1) < 5e-3  # remaining error is O(delta^2)
h = 0.01
k_rhf = (MinimalH2(R_on + h).rhf + MinimalH2(R_on - h).rhf
         - 2 * onset.rhf) / h**2

# Separated-atom limit
atom = gto.M(atom='H 0 0 0', basis='sto-3g', spin=1, verbose=0)
E_atom = (atom.intor('int1e_kin') + atom.intor('int1e_nuc'))[0, 0]
U = atom.intor('int2e')[0, 0, 0, 0]
apart = MinimalH2(20.0)
assert abs(apart.uhf - 2 * E_atom) < 1e-6
assert abs(apart.rhf - 2 * E_atom - (U - 1 / 20.0) / 2) < 1e-6
assert abs(apart.gap - 1 / 20.0) < 1e-6 and abs(apart.J + apart.K - U) < 1e-6
assert abs(apart.x - 0.5) < 1e-6

# Basis dependence of the onset, with a direct SCF check in cc-pVTZ
assert abs(lowest_spin_eigenvalue(4.0, 'sto-3g') - far.f) < 1e-6
bases = ['cc-pvdz', 'cc-pvtz', 'cc-pvqz']
onsets = [brentq(lambda R: lowest_spin_eigenvalue(R, b), 1.6, 3.2, xtol=1e-5)
          for b in bases]
below_u, below_r = run_broken_uhf(onsets[1] - 0.1, 'cc-pvtz')
above_u, above_r = run_broken_uhf(onsets[1] + 0.1, 'cc-pvtz')
assert abs(below_u.e_tot - below_r.e_tot) < 1e-6
assert above_u.e_tot < above_r.e_tot - 1e-5

# Energy needed to stretch the bond from 1.4 to 4 bohr
stretch_ci = [fci.FCI(run_rhf(4.0, b)).kernel()[0]
              - fci.FCI(run_rhf(1.4, b)).kernel()[0] for b in bases[:2]]
R_eq = minimize_scalar(lambda R: MinimalH2(R).rhf, bounds=(1.0, 2.0),
                       method='bounded', options=dict(xatol=1e-7)).x

print('H2, STO-3G; energies in hartree, lengths in bohr')
for name, s in (('near', near), ('onset', onset), ('far', far)):
    print(f'[{name}] R = {s.R:.5f} bohr')
    print(f'  h_g = {s.hg:.5f}, h_u = {s.hu:.5f} hartree')
    print(f'  Jgg = {s.Jgg:.5f}, Juu = {s.Juu:.5f} hartree')
    print(f'  J = {s.J:.5f}, K = {s.K:.5f} hartree')
    print(f'  e_g = {s.eg:.5f}, e_u = {s.eu:.5f} hartree')
    print(f'  gap = {s.gap:.5f}, J+K = {s.J + s.K:.5f} hartree')
    print(f'  f = {s.f:.5f}, B = {s.B:.5f}, q = {s.q:.5f} hartree')
    print(f'  E_RHF = {s.rhf:.6f}, E_UHF = {s.uhf:.6f} hartree')
    print(f'  E_FCI = {s.fci:.6f} hartree')
print(f'onset distance = {R_on * BOHR_IN_ANGSTROM:.4f} angstrom')
print(f'gap at onset = {onset.gap * HARTREE_IN_EV:.3f} eV')
print(f'RHF bond length = {R_eq:.4f} bohr')
print(f'onset / bond length = {R_on / R_eq:.3f}')
print(f'far: x = {far.x:.5f}, <S^2> = {spin_far:.5f} (no unit)')
print(f'far: mixing angle = {np.degrees(np.arcsin(far.x**0.5)):.2f} degrees')
print(f'far: UHF lowering f^2/B = {far.f**2 / far.B:.6f} hartree')
print(f'df/dR at onset = {slope:.5f} hartree/bohr')
print(f'RHF second derivative at onset = {k_rhf:.5f} hartree/bohr^2')
print(f'jump, formula = {jump:.5f} hartree/bohr^2')
print(f'jump, minimization = {jump_numeric:.5f} hartree/bohr^2')
print(f'H atom energy = {E_atom:.6f}, U = {U:.6f} hartree')
print(f'R = 20 bohr: RHF excess = {apart.rhf - 2 * E_atom:.6f} hartree')
for b, r in zip(bases, onsets):
    print(f'onset in {b} = {r:.4f} bohr')
print(f'onset shift TZ to QZ = {onsets[2] - onsets[1]:.4f} bohr')
print(f'onset shift STO-3G to QZ = {onsets[2] - R_on:.4f} bohr')
print('stretch energy from 1.4 to 4 bohr, hartree:')
print(f'  STO-3G RHF = {far.rhf - near.rhf:.5f}')
print(f'  STO-3G UHF = {far.uhf - near.uhf:.5f}')
print(f'  STO-3G FCI = {far.fci - near.fci:.5f}')
print(f'  cc-pVDZ FCI = {stretch_ci[0]:.5f}')
print(f'  cc-pVTZ FCI = {stretch_ci[1]:.5f}')
print(f'  FCI shift DZ to TZ = {stretch_ci[1] - stretch_ci[0]:.5f}')
print('done: every assertion held')
```

It prints:

```
H2, STO-3G; energies in hartree, lengths in bohr
[near] R = 1.40000 bohr
  h_g = -1.25280, h_u = -0.47560 hartree
  Jgg = 0.67459, Juu = 0.69750 hartree
  J = 0.66356, K = 0.18126 hartree
  e_g = -0.57820, e_u = 0.67027 hartree
  gap = 1.24847, J+K = 0.84482 hartree
  f = 0.40365, B = 0.76999, q = 0.01124 hartree
  E_RHF = -1.116714, E_UHF = -1.116714 hartree
  E_FCI = -1.137276 hartree
[onset] R = 2.17969 bohr
  h_g = -1.03954, h_u = -0.62574 hartree
  Jgg = 0.60042, Juu = 0.62948 hartree
  J = 0.60007, K = 0.20672 hartree
  e_g = -0.43912, e_u = 0.36767 hartree
  gap = 0.80679, J+K = 0.80679 hartree
  f = 0.00000, B = 0.85665, q = 0.00744 hartree
  E_RHF = -1.019879, E_UHF = -1.019879 hartree
  E_FCI = -1.067154 hartree
[far] R = 4.00000 bohr
  h_g = -0.75685, h_u = -0.66744 hartree
  Jgg = 0.50262, Juu = 0.52586 hartree
  J = 0.51209, K = 0.26513 hartree
  e_g = -0.25423, e_u = 0.09160 hartree
  gap = 0.34584, J+K = 0.77721 hartree
  f = -0.43138, B = 1.06481, q = 0.00107 hartree
  E_RHF = -0.761082, E_UHF = -0.935842 hartree
  E_FCI = -0.943778 hartree
onset distance = 1.1534 angstrom
gap at onset = 21.954 eV
RHF bond length = 1.3459 bohr
onset / bond length = 1.619
far: x = 0.40512, <S^2> = 0.96399 (no unit)
far: mixing angle = 39.53 degrees
far: UHF lowering f^2/B = 0.174760 hartree
df/dR at onset = -0.38695 hartree/bohr
RHF second derivative at onset = 0.03020 hartree/bohr^2
jump, formula = -0.34958 hartree/bohr^2
jump, minimization = -0.34957 hartree/bohr^2
H atom energy = -0.466582, U = 0.774606 hartree
R = 20 bohr: RHF excess = 0.362303 hartree
onset in cc-pvdz = 2.2873 bohr
onset in cc-pvtz = 2.2955 bohr
onset in cc-pvqz = 2.2978 bohr
onset shift TZ to QZ = 0.0023 bohr
onset shift STO-3G to QZ = 0.1181 bohr
stretch energy from 1.4 to 4 bohr, hartree:
  STO-3G RHF = 0.35563
  STO-3G UHF = 0.18087
  STO-3G FCI = 0.19350
  cc-pVDZ FCI = 0.15099
  cc-pVTZ FCI = 0.15748
  FCI shift DZ to TZ = 0.00649
done: every assertion held
```
